# The 1S3/2 hole level of a spherical quantum dot: verification in Python

```python
"""
Result under test: the 1S3/2 hole level of a hard-wall sphere of radius a in the
spherical four-band Luttinger model,
    H = (hbar^2/2m0) [ (g1 + 5g/2) k^2 - 2 g (k.J)^2 ],   J = 3/2,
is E = hbar^2 phi^2 / (2 m_h a^2), with phi the smallest positive root of
    j0(phi) j2(sqrt(beta) phi) + j2(phi) j0(sqrt(beta) phi) = 0.
g1, g     : Luttinger parameters (g2, g3 when cubic warping is kept)
m_h, m_l  : m0/(g1-2g), m0/(g1+2g);  beta = m_l/m_h
R0, R2    : s and d radial envelopes; state = [R0 + R2 T(n)] chi / sqrt(4 pi),
            T(n) = (n.J)^2 - 5/4, n = unit vector along r, chi = constant spinor
Internal units: length a, energy hbar^2/(2 m0 a^2). Hole energies are positive.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import spherical_jn as jn

# ---------------------------------------------------------------- parameters
radius_nm = 3.0
g1, g2, g3 = 5.0, 1.5, 2.0
g = (2 * g2 + 3 * g3) / 5
split_off_eV, barrier_eV = 0.9, 2.0
eps_in, eps_out, temperature = 7.0, 2.0, 300.0
heavy, light = g1 - 2 * g, g1 + 2 * g          # inverse masses in 1/m0
beta = heavy / light
unit_eV = const.hbar**2 / (2 * const.m_e * (radius_nm * 1e-9)**2) / const.e


# ---------------------------------------------------------- derived formulas
def level_function(phi, b):
    x = np.sqrt(b) * phi
    return jn(0, phi) * jn(2, x) + jn(2, phi) * jn(0, x)


j2_zero = brentq(lambda x: jn(2, x), 5.0, 6.5)


def first_root(b):
    return brentq(level_function, np.pi, j2_zero, args=(b,), xtol=1e-13)


phi = first_root(beta)
phi_light = np.sqrt(beta) * phi
energy = heavy * phi**2
ratio = -jn(0, phi) / jn(0, phi_light)


def R0(r, A=1.0, B=ratio):
    return A * jn(0, phi * r) + B * jn(0, phi_light * r)


def R2(r, A=1.0, B=ratio):
    return -A * jn(2, phi * r) + B * jn(2, phi_light * r)


s_norm = quad(lambda r: (R0(r) * r)**2, 0, 1)[0]
d_norm = quad(lambda r: (R2(r) * r)**2, 0, 1)[0]
s_share = s_norm / (s_norm + d_norm)
scale = 1 / np.sqrt(s_norm + d_norm)
assert abs(R0(1.0)) < 1e-10 and abs(R2(1.0)) < 1e-10


# --------------------------------------------- spin matrices and Hamiltonians
def spin_matrices(spin):
    m = spin - np.arange(int(2 * spin + 1))
    up = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2 + 0j, (up - up.T) / 2j, np.diag(m) + 0j]


def kinetic_tensor(mats, diagonal, anti, p2, p3):
    """Matrices G[i][j] such that H = sum_ij k_i G[i][j] k_j."""
    one = np.eye(len(mats[0]))
    G = [[None] * 3 for _ in range(3)]
    for i in range(3):
        for j in range(3):
            both = mats[i] @ mats[j] + mats[j] @ mats[i]
            G[i][j] = -anti * (p2 if i == j else p3) * both
            if i == j:
                G[i][j] = G[i][j] + (g1 + diagonal * p2) * one
    return G


J = spin_matrices(1.5)
orbital = [np.kron(m, np.eye(2)) for m in spin_matrices(1)]
half = [np.kron(np.eye(3), m) for m in spin_matrices(0.5)]
four_band = kinetic_tensor(J, 2.5, 1.0, g, g)
six_band = kinetic_tensor(orbital, 4.0, 3.0, g, g)
spin_orbit = (np.eye(6) - 2 * sum(o @ s for o, s in zip(orbital, half))) / 3

# bulk bands: heavy and light masses, for a general direction of k
direction = np.array([0.48, -0.6, 0.64])
bulk = sum(direction[i] * direction[j] * four_band[i][j]
           for i in range(3) for j in range(3))
assert np.allclose(np.linalg.eigvalsh(bulk), [heavy, heavy, light, light])
# split-off operator: zero on J=3/2 (four states), one on J=1/2 (two states)
assert np.allclose(np.linalg.eigvalsh(spin_orbit), [0, 0, 0, 0, 1, 1])

# ------------------- heavy and light waves against the 4x4 differential equation
chi = np.array([0.3, 0.5 - 0.2j, -0.4j, 0.6])


def spinor(point, A, B):
    r = np.linalg.norm(point)
    nJ = sum(c * m for c, m in zip(point / r, J))
    return R0(r, A, B) * chi + R2(r, A, B) * (nJ @ nJ @ chi - 1.25 * chi)


point, h = np.array([0.31, -0.22, 0.43]), 1e-3
steps = h * np.eye(3)
for A, B in ((1.0, 0.0), (0.0, 1.0), (1.0, ratio)):
    H_psi = np.zeros(4, complex)
    for i in range(3):
        for j in range(3):
            second = sum(s * t * spinor(point + s * steps[i] + t * steps[j], A, B)
                         for s in (1, -1) for t in (1, -1)) / (4 * h * h)
            H_psi -= four_band[i][j] @ second
    psi = spinor(point, A, B)
    # tolerance set by the h^2 error of the central differences
    assert np.linalg.norm(H_psi - energy * psi) < 1e-3 * energy * np.linalg.norm(psi)


# ------------- full 3D diagonalization, basis (1-r^2) x^i y^j z^k, split by parity only
def monomials(start, top, step):
    return [(i, j, d - i - j) for d in range(start, top + 1, step)
            for i in range(d + 1) for j in range(d - i + 1)]


def sphere_average(exps):
    """Average of x^p y^q z^s over the unit sphere; exps has last axis (p,q,s)."""
    top, bottom = np.zeros(60), np.zeros(60)
    top[0], bottom[0], bottom[1] = 1, 1, 2
    for p in range(2, 60):
        top[p] = top[p - 2] * (p - 1)
        bottom[p] = bottom[p - 2] * (p + 1)
    return np.prod(top[exps], axis=-1) / bottom[exps.sum(axis=-1)]


def ball_basis(parity, degree):
    basis, full = monomials(parity, degree, 2), monomials(0, degree + 2, 1)
    index = {m: n for n, m in enumerate(full)}
    value = np.zeros((len(basis), len(full)))
    grad = np.zeros((3, len(basis), len(full)))
    for row, mono in enumerate(basis):
        terms = [(mono, 1.0)]
        for axis in range(3):
            raised = list(mono)
            raised[axis] += 2
            terms.append((tuple(raised), -1.0))
        for powers, c in terms:
            value[row, index[powers]] += c
            for axis in range(3):
                if powers[axis]:
                    lowered = list(powers)
                    lowered[axis] -= 1
                    grad[axis, row, index[tuple(lowered)]] += c * powers[axis]
    e = np.array(full)
    pair = e[:, None, :] + e[None, :, :]
    gram = 4 * np.pi * sphere_average(pair) / (pair.sum(axis=-1) + 3)
    overlap = value @ gram @ value.T
    D = [[grad[i] @ gram @ grad[j].T for j in range(3)] for i in range(3)]
    return np.array(basis), overlap, D


def diagonalize(ball, G, local=None, count=8):
    _, overlap, D = ball
    size = len(G[0][0])
    H = sum(np.kron(D[i][j], G[i][j]) for i in range(3) for j in range(3))
    if local is not None:
        H = H + np.kron(overlap, local)
    H = (H + H.conj().T) / 2
    S = np.kron(overlap, np.eye(size)).astype(complex)
    return eigh(H, S, subset_by_index=[0, count - 1])


even, odd = ball_basis(0, 8), ball_basis(1, 9)
even_levels, even_vectors = diagonalize(even, four_band)
assert np.allclose(even_levels[:4], energy, rtol=1e-5)      # basis truncation
assert even_levels[4] > 1.01 * energy                        # exactly fourfold
assert even_levels[4] > heavy * j2_zero**2                   # lower bound for states without s part

# s share of the 3D states, by averaging them over angles
exps = even[0]
mean, deg = sphere_average(exps), exps.sum(axis=1)
n = deg[:, None] + deg[None, :]
s_matrix = 4 * np.pi * np.outer(mean, mean) * (1/(n+3) - 2/(n+5) + 1/(n+7))
vec = even_vectors[:, :4]
s_share_3d = np.trace(vec.conj().T @ np.kron(s_matrix, np.eye(4)) @ vec).real / 4
assert abs(s_share_3d - s_share) < 1e-3

odd_levels = diagonalize(odd, four_band)[0]
odd_degeneracy = int(np.sum(odd_levels < odd_levels[0] * (1 + 1e-5)))

# bounds and limits of the root
pure_s = g1 * np.pi**2
assert heavy * np.pi**2 < energy < pure_s
assert abs(first_root(1 - 1e-6) - np.pi) < 1e-3
assert abs(first_root(1e-6) - j2_zero) < 1e-3
for b in np.linspace(0.02, 0.98, 25):
    below = np.linspace(0.05, first_root(b) - 1e-6, 400)
    assert np.all(level_function(below, b) > 0)              # no smaller root


# ------------------------------------------------------------ neglected effects
def warped_level(difference):
    """Lowest even level with g3 - g2 = difference at fixed spherical average g."""
    G = kinetic_tensor(J, 2.5, 1.0, g - 0.6 * difference, g + 0.4 * difference)
    return diagonalize(even, G)[0][0]


warp_shift = warped_level(g3 - g2) - even_levels[0]
quadratic = ((warped_level(0.04) - even_levels[0])
             / (warped_level(0.02) - even_levels[0]))
assert 3.7 < quadratic < 4.3                                 # second-order effect

six_even = diagonalize(even, six_band, spin_orbit * split_off_eV / unit_eV)[0][0]
six_odd = diagonalize(odd, six_band, spin_orbit * split_off_eV / unit_eV)[0][0]
six_far = diagonalize(even, six_band, spin_orbit * 1000.0 / unit_eV)[0][0]
assert abs(six_far / energy - 1) < 2e-3 and six_even < energy

wall = barrier_eV / unit_eV


def mismatch(e):
    """Determinant for continuous envelopes and slopes at a finite barrier."""
    columns = []
    for inverse_mass, s in ((heavy, 1), (light, -1)):
        k, q = np.sqrt(e / inverse_mass), np.sqrt((wall - e) / inverse_mass)
        columns.append([jn(0, k), -s * jn(2, k),
                        k * jn(0, k, True), -s * k * jn(2, k, True)])
        k0, k1, k2 = 1/q, 1/q + 1/q**2, 1/q + 3/q**2 + 3/q**3
        columns.append([k0, s * k2, -q * k1, -s * (q * k1 + 3 * k2)])
    return np.linalg.det(np.array(columns))


grid = np.linspace(0.1 * energy, energy, 400)
signs = np.sign([mismatch(e) for e in grid])
first = np.flatnonzero(signs[1:] != signs[:-1])[0]
finite = brentq(mismatch, grid[first], grid[first + 1])

# same barrier by diagonalization of the radial problem in a sphere of radius 2a
x, w = np.polynomial.legendre.leggauss(160)
r = np.concatenate([(x + 1) / 2, (x + 3) / 2])
weight = np.concatenate([w, w]) / 2 * r**2
N = 40
q0 = np.arange(1, N + 1) * np.pi / 2
q2 = np.array([brentq(lambda t: jn(2, t), (m + 0.5) * np.pi, (m + 1) * np.pi)
               for m in range(1, N + 1)]) / 2
U0, U2 = jn(0, np.outer(q0, r)), jn(2, np.outer(q2, r))
S0, S2 = (U0 * weight) @ U0.T, (U2 * weight) @ U2.T
step = weight * wall * (r > 1)
H0 = g1 * np.diag(q0**2 * np.diag(S0)) + (U0 * step) @ U0.T
H2 = g1 * np.diag(q2**2 * np.diag(S2)) + (U2 * step) @ U2.T
C = 2 * g * (U2 * weight) @ jn(2, np.outer(q0, r)).T * q0**2
Z = np.zeros((N, N))
radial = eigh(np.block([[H0, C.T], [C, H2]]), np.block([[S0, Z], [Z, S2]]),
              eigvals_only=True)[0]
assert abs(radial / finite - 1) < 3e-3                       # finite radial basis

polarization = (const.e / (8 * np.pi * const.epsilon_0 * radius_nm * 1e-9)
                * (1 / eps_out - 1 / eps_in))
thermal = const.k * temperature / const.e

# ---------------------------------------------------------------------- output
print(f"radius a = {radius_nm:.1f} nm")
print(f"gamma1, gamma2, gamma3 = {g1:.1f}, {g2:.1f}, {g3:.1f}")
print(f"spherical gamma = {g:.2f}")
print(f"heavy mass = {1/heavy:.4f} m0, light mass = {1/light:.4f} m0")
print(f"beta = {beta:.4f}, sqrt(beta) = {np.sqrt(beta):.4f}")
print(f"energy unit hbar^2/(2 m0 a^2) = {unit_eV:.6f} eV")
print(f"first zero of j2 = {j2_zero:.4f}")
print(f"root phi = k_h a = {phi:.5f}")
print(f"k_l a = {phi_light:.5f}")
print(f"j0(phi) = {jn(0, phi):.5f}, j2(phi) = {jn(2, phi):.5f}")
print(f"j0(k_l a) = {jn(0, phi_light):.5f}, j2(k_l a) = {jn(2, phi_light):.5f}")
print(f"light/heavy amplitude ratio b = {ratio:.5f}")
print(f"1S3/2 energy = {energy:.4f} units = {energy*unit_eV:.5f} eV")
print(f"3D diagonalization, lowest even = {even_levels[0]*unit_eV:.5f} eV")
print(f"relative difference of the two = {even_levels[0]/energy-1:.1e}")
print(f"next even level = {even_levels[4]*unit_eV:.4f} eV")
print(f"pure-s upper bound = {pure_s*unit_eV:.4f} eV")
print(f"heavy-mass lower bound = {heavy*np.pi**2*unit_eV:.4f} eV")
print(f"s share = {s_share:.4f}, d share = {1-s_share:.4f}")
print(f"s share from 3D diagonalization = {s_share_3d:.4f}")
print("normalized envelopes (units a^-3/2): r/a, R0, R2")
for t in (0.0, 0.25, 0.5, 0.75, 1.0):
    print(f"  {t:.2f}  {scale*R0(t)+0.0:8.4f}  {scale*R2(t)+0.0:8.4f}")
print("root against mass ratio: beta, phi")
for b in (0.05, 0.1, 0.2, 0.4, 0.6, 0.8):
    print(f"  {b:.2f}  {first_root(b):.4f}")
print(f"lowest odd level, four-band = {odd_levels[0]*unit_eV:.5f} eV")
print(f"degeneracy of lowest odd level = {odd_degeneracy}")
print(f"cubic warping shift = {warp_shift*unit_eV*1e3:.3f} meV")
print(f"warping shift ratio on doubling gamma3-gamma2 = {quadratic:.3f}")
print(f"split-off energy = {split_off_eV:.1f} eV")
print(f"six-band lowest even level = {six_even*unit_eV:.5f} eV")
print(f"six-band lowest odd level = {six_odd*unit_eV:.5f} eV")
print(f"six-band shift of 1S3/2 = {(six_even-energy)*unit_eV*1e3:.2f} meV")
print(f"barrier height = {barrier_eV:.1f} eV")
print(f"1S3/2 with finite barrier, matching = {finite*unit_eV:.5f} eV")
print(f"1S3/2 with finite barrier, diagonalized = {radial*unit_eV:.5f} eV")
print(f"finite-barrier shift = {(finite-energy)*unit_eV*1e3:.1f} meV")
print(f"permittivity inside, outside = {eps_in:.1f}, {eps_out:.1f}")
print(f"polarization energy, central charge = {polarization*1e3:.1f} meV")
print(f"thermal energy at {temperature:.0f} K = {thermal*1e3:.2f} meV")
print("tests ok")
```

Printed output:

```
radius a = 3.0 nm
gamma1, gamma2, gamma3 = 5.0, 1.5, 2.0
spherical gamma = 1.80
heavy mass = 0.7143 m0, light mass = 0.1163 m0
beta = 0.1628, sqrt(beta) = 0.4035
energy unit hbar^2/(2 m0 a^2) = 0.004233 eV
first zero of j2 = 5.7635
root phi = k_h a = 5.26779
k_l a = 2.12541
j0(phi) = -0.16130, j2(phi) = 0.08686
j0(k_l a) = 0.39997, j2(k_l a) = 0.21538
light/heavy amplitude ratio b = 0.40328
1S3/2 energy = 38.8494 units = 0.16446 eV
3D diagonalization, lowest even = 0.16446 eV
relative difference of the two = 4.0e-08
next even level = 0.2689 eV
pure-s upper bound = 0.2089 eV
heavy-mass lower bound = 0.0585 eV
s share = 0.7703, d share = 0.2297
s share from 3D diagonalization = 0.7703
normalized envelopes (units a^-3/2): r/a, R0, R2
  0.00    6.4053    0.0000
  0.25    5.1103   -0.4315
  0.50    2.3559   -1.1190
  0.75    0.3183   -1.0218
  1.00    0.0000    0.0000
root against mass ratio: beta, phi
  0.05  5.6884
  0.10  5.5581
  0.20  5.0452
  0.40  4.0988
  0.60  3.6143
  0.80  3.3300
lowest odd level, four-band = 0.16870 eV
degeneracy of lowest odd level = 4
cubic warping shift = -2.797 meV
warping shift ratio on doubling gamma3-gamma2 = 3.996
split-off energy = 0.9 eV
six-band lowest even level = 0.16410 eV
six-band lowest odd level = 0.15587 eV
six-band shift of 1S3/2 = -0.36 meV
barrier height = 2.0 eV
1S3/2 with finite barrier, matching = 0.13189 eV
1S3/2 with finite barrier, diagonalized = 0.13190 eV
finite-barrier shift = -32.6 meV
permittivity inside, outside = 7.0, 2.0
polarization energy, central charge = 85.7 meV
thermal energy at 300 K = 25.85 meV
tests ok
```
